# Hindered rotation in ethane: Pitzer–Gwinn approximation and harmonic errors: verification in Python

```python
"""Hindered internal rotation of ethane: exact, harmonic and Pitzer-Gwinn.

Model: H = -B d^2/dphi^2 + V3/2 (1-cos 3phi), B = hbar^2/(2 I), where I is
the reduced moment of the two methyl tops and phi = 0 is staggered.
Result under test: q_PG = q_HO F(u), F = sqrt(2 pi u) exp(-u) I0(u),
u = V3/(2kT), with leading error ln(q_PG/q) = -(x^2/24)(1-I1(u)/I0(u)),
x = hbar omega/kT, hbar omega = 3 sqrt(B V3).
The exact q is one third of the Boltzmann sum over all periodic levels.
Model energies are in cm^-1 and are counted from the potential minimum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive, mathieu_a
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
WAVENUMBER = const.h * const.c * 100.0            # joule per cm^-1
EH_CM = HARTREE / WAVENUMBER
K_CM = const.k / WAVENUMBER                       # cm^-1 per kelvin
R_GAS = const.k * const.N_A
CM_JMOL = WAVENUMBER * const.N_A
M_H = const.m_p + const.m_e                       # hydrogen atom mass
SYMBOLS = ["C", "C"] + ["H"] * 6


# ---------- electronic structure of ethane ----------
def coordinates(params, phi):
    """Bohr; the tops are turned by -phi/2 and +phi/2 from staggered."""
    r_cc, r_ch, angle = params
    rho, drop = r_ch * np.sin(angle), r_ch * np.cos(angle)
    atoms = [[0, 0, -r_cc / 2], [0, 0, r_cc / 2]]
    for start, z in ((-phi / 2, -r_cc / 2 + drop),
                     (np.pi / 3 + phi / 2, r_cc / 2 - drop)):
        for j in range(3):
            a = start + 2 * np.pi * j / 3
            atoms.append([rho * np.cos(a), rho * np.sin(a), z])
    return np.array(atoms, dtype=float)


def run_hf(coords, basis, fitted=False):
    atoms = [(s, tuple(x)) for s, x in zip(SYMBOLS, coords)]
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit()
        mf.conv_tol = 1e-10
    else:
        mf.conv_tol = 1e-11
        mf.conv_tol_grad = 1e-6
    mf.kernel()
    assert mf.converged
    return mf


def hf_gradient(coords):
    return run_hf(coords, "6-31g*").nuc_grad_method().kernel()


def internal_gradient(params, phi):
    g = hf_gradient(coordinates(params, phi))
    out = np.zeros(3)
    for i in range(3):
        d = np.zeros(3)
        d[i] = 1e-4
        dx = coordinates(params + d, phi) - coordinates(params - d, phi)
        out[i] = np.sum(g * dx) / 2e-4
    return out


def optimize(params, phi, hessian):
    for _ in range(12):
        g = internal_gradient(params, phi)
        if np.max(np.abs(g)) < 3e-5:
            return params
        params = params - np.linalg.solve(hessian, g)
    raise AssertionError("geometry did not converge")


angstrom = 1e-10 / BOHR
guess = np.array([1.53 * angstrom, 1.09 * angstrom, np.radians(111.0)])
g_start = internal_gradient(guess, 0.0)
hess = np.zeros((3, 3))
for i in range(3):
    step = np.zeros(3)
    step[i] = 0.02
    hess[:, i] = (internal_gradient(guess + step, 0.0) - g_start) / 0.02
hess = (hess + hess.T) / 2
assert np.all(np.linalg.eigvalsh(hess) > 0)
stag = optimize(guess, 0.0, hess)
ecl = optimize(stag, np.pi / 3, hess)


def energies(params, phi):
    """HF small basis, fitted MP2 large basis, CCSD(T)-MP2 small basis."""
    coords = coordinates(params, phi)
    small = run_hf(coords, "6-31g*")
    e_mp2 = mp.MP2(small, frozen=2).kernel()[0]
    ccsd = cc.CCSD(small, frozen=2)
    ccsd.conv_tol = 1e-8
    ccsd.kernel()
    assert ccsd.converged
    delta = ccsd.e_corr + ccsd.ccsd_t() - e_mp2
    large = run_hf(coords, "cc-pvtz", fitted=True)
    e_large = large.e_tot + mp.MP2(large, frozen=2).kernel()[0]
    return np.array([small.e_tot, e_large, delta])


e_stag = energies(stag, 0.0)
e_ecl = energies(ecl, np.pi / 3)
V3_HF, V3_MP2, V3_DELTA = (e_ecl - e_stag) * EH_CM
V3 = V3_MP2 + V3_DELTA
e_mid = run_hf(coordinates((stag + ecl) / 2, np.pi / 6), "6-31g*").e_tot
V6 = (e_mid - (e_stag[0] + e_ecl[0]) / 2) * EH_CM


def top_moment(params):
    return 3 * M_H * (params[1] * np.sin(params[2]) * BOHR) ** 2


I_TOP = top_moment(stag)
I_RED = I_TOP / 2
B = const.hbar ** 2 / (2 * I_RED) / WAVENUMBER
HW = 3 * np.sqrt(B * V3)

# Counter-rotation of the methyl groups must be a harmonic normal mode.
twist = 0.05
plus, minus = coordinates(stag, twist), coordinates(stag, -twist)
tangent = (plus - minus) / (2 * twist)
force_change = (hf_gradient(plus) - hf_gradient(minus)) / (2 * twist)
masses = np.array([12 * const.atomic_mass] * 2 + [M_H] * 6)[:, None]
inertia = np.sum(masses * tangent ** 2)
curvature = np.sum(tangent * force_change)
residual = force_change - curvature / inertia * masses * tangent
assert np.linalg.norm(residual) < 0.02 * np.linalg.norm(force_change)
assert abs(inertia * BOHR ** 2 / I_RED - 1) < 1e-3
k_direct = curvature * EH_CM
k_series = 4.5 * V3_HF + 18 * V6
assert abs(k_direct / k_series - 1) < 0.03
assert abs(V6) < 0.05 * V3_HF


# ---------- statistical mechanics of the torsion ----------
def rotor_matrix(v3, v6=0.0, mmax=120):
    m = np.arange(-mmax, mmax + 1)
    n = len(m)
    h = np.diag(B * m ** 2 + (v3 + v6) / 2)
    for shift, v in ((3, v3), (6, v6)):
        h -= v / 4 * (np.eye(n, k=shift) + np.eye(n, k=-shift))
    return h


def exact(T, levels):
    """Return ln q, U in cm^-1 and S/k from explicit levels."""
    kt = K_CM * T
    w = np.exp(-(levels - levels[0]) / kt)
    lnq = np.log(w.sum() / 3) - levels[0] / kt
    U = np.sum(w * levels) / w.sum()
    return lnq, U, lnq + U / kt


def harmonic(T, hw):
    kt = K_CM * T
    x = hw / kt
    lnq = -x / 2 - np.log1p(-np.exp(-x))
    U = hw * (0.5 + np.exp(-x) / (-np.expm1(-x)))
    return lnq, U, lnq + U / kt


def bessel_ratio(u):
    return ive(1, u) / ive(0, u)


def classical(T):
    kt = K_CM * T
    u = V3 / (2 * kt)
    lnq = np.log(np.sqrt(np.pi * kt / B) * ive(0, u) / 3)
    U = kt / 2 + V3 / 2 * (1 - bessel_ratio(u))
    return lnq, U, lnq + U / kt


def pitzer_gwinn(T):
    kt = K_CM * T
    c, q = classical(T), harmonic(T, HW)
    lnq = c[0] + q[0] - np.log(kt / HW)
    U = c[1] + q[1] - kt
    return lnq, U, lnq + U / kt


def ln_F(u):
    return 0.5 * np.log(2 * np.pi * u) + np.log(ive(0, u))


def energy_gap(u):
    """(U_PG - U_HO)/kT"""
    return u * (1 - bessel_ratio(u)) - 0.5


def entropy_gap(u):
    """(S_PG - S_HO)/k"""
    return ln_F(u) + energy_gap(u)


levels = np.linalg.eigvalsh(rotor_matrix(V3))
T0 = 298.15
kt0 = K_CM * T0
u0, x0 = V3 / (2 * kt0), HW / kt0

# Ground level against the Mathieu characteristic value.
e_mathieu = 9 * B / 4 * mathieu_a(0, V3 / (9 * B)) + V3 / 2
assert abs(levels[0] - e_mathieu) < 1e-5 * HW

# Two coupled tops in their own angles against the separated product.
z_two, z_axis = 0.0, 0.0
for K in range(-60, 61):
    m1 = K // 2 + np.arange(-40, 41)
    h = np.diag(B / 2 * (m1 ** 2 + (K - m1) ** 2) + V3 / 2)
    h -= V3 / 4 * (np.eye(81, k=3) + np.eye(81, k=-3))
    z_two += np.exp(-np.linalg.eigvalsh(h) / kt0).sum()
    z_axis += np.exp(-B * K ** 2 / (4 * kt0))
z_all = np.exp(-levels / kt0).sum()
parity_error = abs(z_two / (z_axis * z_all) - 1)
assert parity_error < 1e-9

# Equal Boltzmann sums of the symmetry classes justify the factor 1/3.
block = np.linalg.eigvalsh(rotor_matrix(V3)[::3, ::3])
class_error = abs(3 * np.exp(-block / kt0).sum() / z_all - 1)
assert class_error < 1e-6

# Classical q from the phase-space integral, with momentum J in hbar.
int_J = quad(lambda J: np.exp(-B * J * J / kt0), -40, 40, limit=200)[0]
int_phi = quad(lambda p: np.exp(-V3 / 2 * (1 - np.cos(3 * p)) / kt0),
               0, 2 * np.pi, limit=200)[0]
q_phase = int_J * int_phi / (2 * np.pi) / 3
assert abs(np.log(q_phase) - classical(T0)[0]) < 1e-7


# Classical rotor-to-oscillator ratio and its logarithmic derivative.
def ln_F_quadrature(u):
    val = quad(lambda a: np.exp(-u * (1 - np.cos(a))), -np.pi, np.pi,
               epsabs=1e-12, epsrel=1e-12)[0]
    return np.log(np.sqrt(u / (2 * np.pi)) * val)


assert abs(ln_F_quadrature(u0) - (classical(T0)[0] - np.log(1 / x0))) < 1e-8
for u in (0.3, u0, 8.0):
    d = 1e-3 * u
    slope = (ln_F_quadrature(u + d) - ln_F_quadrature(u - d)) / (2 * d)
    assert abs(-u * slope - energy_gap(u)) < 1e-5
assert abs(np.exp(ln_F_quadrature(50.0)) - 1 - 1 / 400) < 1e-4

# Thermodynamic functions against numerical temperature derivatives.
for T in (T0, 800.0):
    d = 0.05
    up, down = pitzer_gwinn(T + d)[0], pitzer_gwinn(T - d)[0]
    U_num = K_CM * T ** 2 * (up - down) / (2 * d)
    S_num = ((T + d) * up - (T - d) * down) / (2 * d)
    assert abs(U_num - pitzer_gwinn(T)[1]) < 1e-3
    assert abs(S_num - pitzer_gwinn(T)[2]) < 1e-5


# Leading quantum error of Pitzer-Gwinn at high temperature.
def leading_error(T):
    kt = K_CM * T
    return -(HW / kt) ** 2 / 24 * (1 - bessel_ratio(V3 / (2 * kt)))


for T in (1500.0, 3000.0):
    actual = pitzer_gwinn(T)[0] - exact(T, levels)[0]
    assert abs(actual / leading_error(T) - 1) < 0.02

# Anharmonic zero-point shift, here and for a barrier 100 times higher.
zpe_shift = levels[0] - HW / 2
assert abs(zpe_shift / (-9 * B / 16) - 1) < 0.10
high = np.linalg.eigvalsh(rotor_matrix(100 * V3))[0] - 5 * HW
assert abs(high / (-9 * B / 16) - 1) < 0.01

# Spurious linear entropy of Pitzer-Gwinn at low temperature.
assert abs(pitzer_gwinn(20.0)[2] / (K_CM * 20 / (2 * V3)) - 1) < 0.05
assert abs(exact(20.0, levels)[2]) < 1e-4

# Each Pitzer-Gwinn minus harmonic difference changes sign once.
grid = np.geomspace(1e-3, 1e3, 4000)
for gap in (energy_gap, entropy_gap):
    assert np.count_nonzero(np.diff(np.sign(gap(grid)))) == 1
u_H = brentq(energy_gap, 0.05, 5)
u_S = brentq(entropy_gap, 0.05, 5)


def thermal_gap(T):
    return (exact(T, levels)[1] - levels[0]) - (harmonic(T, HW)[1] - HW / 2)


def exact_entropy_gap(T):
    return exact(T, levels)[2] - harmonic(T, HW)[2]


T_H = brentq(thermal_gap, 400, 3000)
T_S = brentq(exact_entropy_gap, 400, 3000)


def errors(T):
    """S, thermal H, and their harmonic and Pitzer-Gwinn errors."""
    ex, ho, pg = exact(T, levels), harmonic(T, HW), pitzer_gwinn(T)
    h_ex = ex[1] - levels[0]
    return (R_GAS * ex[2], R_GAS * (ho[2] - ex[2]), R_GAS * (pg[2] - ex[2]),
            CM_JMOL * h_ex, CM_JMOL * (ho[1] - HW / 2 - h_ex),
            CM_JMOL * (pg[1] - HW / 2 - h_ex))


main = errors(T0)
assert abs(main[2]) < abs(main[1]) and abs(main[5]) < abs(main[4])

# The same harmonic errors with the sixfold term in both treatments.
lev6 = np.linalg.eigvalsh(rotor_matrix(V3, V6))
hw6 = np.sqrt(2 * B * (4.5 * V3 + 18 * V6))
ex6, ho6 = exact(T0, lev6), harmonic(T0, hw6)
dS6 = R_GAS * (ho6[2] - ex6[2])
dH6 = CM_JMOL * ((ho6[1] - hw6 / 2) - (ex6[1] - lev6[0]))

# ---------- printed results ----------
for name, p in (("staggered", stag), ("eclipsed", ecl)):
    print(f"{name}: CC {p[0]/angstrom:.4f} A, CH {p[1]/angstrom:.4f} A, "
          f"HCC {np.degrees(p[2]):.2f} deg")
print(f"barrier HF/6-31G(d), spherical d: {V3_HF:.1f} cm^-1")
print(f"barrier DF-MP2/cc-pVTZ: {V3_MP2:.1f} cm^-1")
print(f"CCSD(T)-MP2 barrier correction: {V3_DELTA:.1f} cm^-1")
print(f"composite V3: {V3:.1f} cm^-1 = {V3*CM_JMOL/1000:.3f} kJ/mol")
print(f"V6 from HF midpoint: {V6:.2f} cm^-1")
unit = const.atomic_mass * 1e-20
print(f"methyl moment: {I_TOP/unit:.4f} u A^2")
print(f"reduced moment I: {I_RED/unit:.4f} u A^2")
print(f"change of I, eclipsed vs staggered: "
      f"{100*(top_moment(ecl)/I_TOP-1):.2f} percent")
print(f"B: {B:.3f} cm^-1")
print(f"harmonic quantum (V3 only): {HW:.2f} cm^-1")
print(f"HF quantum from gradients: {np.sqrt(2*B*k_direct):.2f} cm^-1")
print(f"HF quantum from V3 alone: {3*np.sqrt(B*V3_HF):.2f} cm^-1")
print(f"HF quantum from V3 and V6: {np.sqrt(2*B*k_series):.2f} cm^-1")
print(f"exact ground level: {levels[0]:.3f} cm^-1")
print(f"harmonic ground level: {HW/2:.3f} cm^-1")
print(f"zero-point shift, exact: {zpe_shift:.3f} cm^-1")
print(f"zero-point shift, -9B/16: {-9*B/16:.3f} cm^-1")
print(f"at 298.15 K: kT {kt0:.3f} cm^-1, u {u0:.4f}, x {x0:.4f}")
print(f"I1/I0: {bessel_ratio(u0):.4f}; F(u): {np.exp(ln_F(u0)):.5f}")
print(f"relative effect of K parity: below {max(parity_error,1e-12):.0e}")
print(f"relative symmetry-class difference: {class_error:.1e}")
for name, f in (("exact", exact(T0, levels)), ("harmonic", harmonic(T0, HW)),
                ("classical", classical(T0)),
                ("Pitzer-Gwinn", pitzer_gwinn(T0))):
    print(f"{name}: q {np.exp(f[0]):.5f}, S {R_GAS*f[2]:.3f} J/(mol K), "
          f"H from minimum {CM_JMOL*f[1]:.1f} J/mol")
print(f"ln(q_PG/q): actual {pitzer_gwinn(T0)[0]-exact(T0, levels)[0]:.5f}, "
      f"leading formula {leading_error(T0):.5f}")
print("errors = approximation - exact; S in J/(mol K), H(T)-H(0) in J/mol")
print("T/K  S  dS_harm  dS_PG  H(T)-H(0)  dH_harm  dH_PG")
for T in (100.0, 200.0, T0, 500.0, 1000.0, 1500.0):
    e = errors(T)
    print(f"{T:.2f}  {e[0]:.3f}  {e[1]:.3f}  {e[2]:.3f}  "
          f"{e[3]:.1f}  {e[4]:.1f}  {e[5]:.1f}")
print(f"298.15 K harmonic S error: {main[1]:.3f} J/(mol K) = "
      f"{main[1]/const.calorie:.3f} cal/(mol K)")
print(f"298.15 K harmonic H(T)-H(0) error: {main[4]:.1f} J/mol = "
      f"{main[4]/const.calorie/1000:.4f} kcal/mol")
dH_min = CM_JMOL * (harmonic(T0, HW)[1] - exact(T0, levels)[1])
print(f"298.15 K harmonic error of H from minimum: {dH_min:.1f} J/mol")
print(f"with V6: harmonic S error {dS6:.3f} J/(mol K), "
      f"H(T)-H(0) error {dH6:.1f} J/mol")
print(f"PG-harmonic sign change, H: u {u_H:.4f}, "
      f"T {V3/(2*K_CM*u_H):.0f} K")
print(f"PG-harmonic sign change, S: u {u_S:.4f}, "
      f"T {V3/(2*K_CM*u_S):.0f} K")
print(f"exact-harmonic sign change, H(T)-H(0): {T_H:.0f} K")
print(f"exact-harmonic sign change, S: {T_S:.0f} K")
print("every check passed")
```

It prints:

```
staggered: CC 1.5273 A, CH 1.0857 A, HCC 111.20 deg
eclipsed: CC 1.5409 A, CH 1.0847 A, HCC 111.66 deg
barrier HF/6-31G(d), spherical d: 1046.7 cm^-1
barrier DF-MP2/cc-pVTZ: 1016.0 cm^-1
CCSD(T)-MP2 barrier correction: -41.1 cm^-1
composite V3: 974.9 cm^-1 = 11.662 kJ/mol
V6 from HF midpoint: 10.10 cm^-1
methyl moment: 3.0974 u A^2
reduced moment I: 1.5487 u A^2
change of I, eclipsed vs staggered: -0.80 percent
B: 10.885 cm^-1
harmonic quantum (V3 only): 309.04 cm^-1
HF quantum from gradients: 325.98 cm^-1
HF quantum from V3 alone: 320.22 cm^-1
HF quantum from V3 and V6: 326.34 cm^-1
exact ground level: 148.112 cm^-1
harmonic ground level: 154.518 cm^-1
zero-point shift, exact: -6.406 cm^-1
zero-point shift, -9B/16: -6.123 cm^-1
at 298.15 K: kT 207.225 cm^-1, u 2.3522, x 1.4913
I1/I0: 0.7479; F(u): 1.07619
relative effect of K parity: below 1e-12
relative symmetry-class difference: 6.4e-10
exact: q 0.67528, S 7.115 J/(mol K), H from minimum 3094.6 J/mol
harmonic: q 0.61222, S 5.722 J/(mol K), H from minimum 2922.2 J/mol
classical: q 0.72164, S 6.375 J/(mol K), H from minimum 2709.4 J/mol
Pitzer-Gwinn: q 0.65886, S 7.105 J/(mol K), H from minimum 3152.6 J/mol
ln(q_PG/q): actual -0.02461, leading formula -0.02336
errors = approximation - exact; S in J/(mol K), H(T)-H(0) in J/mol
T/K  S  dS_harm  dS_PG  H(T)-H(0)  dH_harm  dH_PG
100.00  0.752  -0.215  0.122  60.6  -16.7  0.9
200.00  4.023  -0.826  0.003  557.7  -108.9  -15.8
298.15  7.115  -1.393  -0.010  1322.8  -249.0  -18.6
500.00  11.443  -1.884  0.020  3008.1  -428.9  -6.8
1000.00  16.168  -1.046  0.026  6352.2  250.3  -4.4
1500.00  18.324  0.131  0.017  8998.1  1716.3  -15.7
298.15 K harmonic S error: -1.393 J/(mol K) = -0.333 cal/(mol K)
298.15 K harmonic H(T)-H(0) error: -249.0 J/mol = -0.0595 kcal/mol
298.15 K harmonic error of H from minimum: -172.4 J/mol
with V6: harmonic S error -1.477 J/(mol K), H(T)-H(0) error -264.6 J/mol
PG-harmonic sign change, H: u 0.7900, T 888 K
PG-harmonic sign change, S: u 0.4840, T 1449 K
exact-harmonic sign change, H(T)-H(0): 889 K
exact-harmonic sign change, S: 1441 K
every check passed
```
